# First EXAFS beat node of two equal Hf-O subshells

## Problem

In a simple model of tetragonal HfO$_2$, each Hf atom has four oxygen neighbours at $R_1=2.07$ Å and four at $R_2=2.38$ Å. The extended X-ray absorption fine structure (EXAFS) of these neighbours is described by single scattering. The photoelectron wavenumber $k$ is defined by

$$E-E_0=\frac{\hbar^2k^2}{2m},$$

where $E$ is the photon energy and $E_0$ the edge energy.

(a) Suppose that the two subshells have identical total amplitudes $A(k)>0$ and identical phase shifts $\varphi(k)$. Find the envelope of the combined signal and the wavenumbers of its first two beat nodes.

(b) How can a beat node be told from an ordinary zero of the oscillation?

(c) How far does the first node move if the splitting $R_2-R_1$ changes by 0.01 Å? What splitting would be inferred if $E_0$ were set 5 eV too high?

(d) Equal numbers of neighbours do not by themselves give equal amplitudes. Find what remains of the node when the amplitudes differ by a factor independent of $k$. Apply the result to the $1/R^2$ spreading of the wave and to a mean free path of 5 Å.

(e) Estimate how unequal disorder, a skewed distribution of the long bonds, and the curvature of the photoelectron wave move the minimum. Use mean-square disorders of 0.004 and 0.008 Å$^2$ for the short and long bonds, and a third cumulant of $2\times10^{-4}$ Å$^3$ for the long bonds.

(f) What do these results mean for a real hafnia film?

## Solution

### (a) The envelope and its nodes

The photoelectron travels from Hf to the oxygen atom and back, a path of length $2R$. A shell at distance $R$ therefore contributes a sine of phase $2kR+\varphi$, and the sum is

$$\chi(k)=A\left[\sin(2kR_1+\varphi)+\sin(2kR_2+\varphi)\right].$$

"Identical total amplitudes" means that $A$ already contains everything that multiplies the sine: the number of neighbours, the scattering strength, the factor $1/R^2$, the inelastic losses and the damping by disorder.

Let $\Delta R=R_2-R_1$ and $\bar R=(R_1+R_2)/2$. The identity

$$\sin\alpha+\sin\beta=2\sin\frac{\alpha+\beta}{2}\cos\frac{\alpha-\beta}{2}$$

is used with $\alpha=2kR_2+\varphi$ and $\beta=2kR_1+\varphi$. The half-sum is

$$\frac{\alpha+\beta}{2}=k(R_1+R_2)+\varphi=2k\bar R+\varphi,$$

and the half-difference is

$$\frac{\alpha-\beta}{2}=k(R_2-R_1)=k\,\Delta R.$$

The common phase shift has cancelled from the half-difference. Hence

$$\chi(k)=2A\cos(k\Delta R)\,\sin(2k\bar R+\varphi).$$

The sine is the fast oscillation. The envelope is the largest value that $|\chi|$ can take at a given $k$ when the common phase is varied. Since the sine then reaches $\pm1$,

$$\mathcal E(k)=2A(k)\,|\cos(k\Delta R)|.$$

It vanishes when $k\Delta R$ is an odd multiple of $\pi/2$:

$$k_n=\frac{(2n+1)\pi}{2\Delta R},\qquad n=0,1,2,\ldots$$

Here $\Delta R=2.38-2.07=0.31$ Å, so that

$$k_0=\frac{\pi}{2(0.31\ \text{Å})}=5.067\ \text{Å}^{-1}\approx5.1\ \text{Å}^{-1}.$$

The second node lies at $3k_0=15.20$ Å$^{-1}$. At the first node the photoelectron has a kinetic energy of 97.8 eV.

The factor 2 can be traced through the phase difference of the two waves, which is $2k\Delta R$. Complete cancellation requires this to equal $\pi$, not $2\pi$. If the return path were left out, the condition would read $k\Delta R=\pi$ and give 10.13 Å$^{-1}$. At that wavenumber the true phase difference is $2\pi$, the shells are in phase, and the envelope has its full value $2A$.

The definition of the envelope can also be used directly. Taking the largest $|\chi|/A$ over 181 common phases between 0 and $\pi$, on a grid of step 0.001 Å$^{-1}$, gives a first node at 5.067 Å$^{-1}$ without the product formula.

### (b) The mark of a beat node

The product form has two kinds of zero. Where $\sin(2k\bar R+\varphi)=0$, the signal vanishes but its envelope in general does not; a different $\varphi$ would move this zero. Where $\cos(k\Delta R)=0$, the signal vanishes for every value of the common phase shift.

To see what happens near the node, write $k=k_0+q$. Because $k_0\Delta R=\pi/2$,

$$\cos(k\Delta R)=\cos\left(\frac{\pi}{2}+q\Delta R\right)=-\sin(q\Delta R)\approx-q\Delta R.$$

The envelope therefore closes linearly, as $2A\Delta R|q|$. At a distance of 0.1 Å$^{-1}$ from the node it is about 3% of its full value $2A$.

The cosine is positive below the node and negative above it. A change of sign is the same as adding $\pi$ to the phase of the fast oscillation. A beat node is thus a closing of the envelope together with a phase jump of $\pi$. A weak region caused by a small common amplitude $A$ has no such jump, provided the common phase $\varphi$ varies smoothly. That proviso suits a light scatterer such as oxygen but can fail for a heavy one. In a screened-atom model, the backscattering amplitude of a single Hf atom dips to about a quarter of its nearby maximum close to 5.3 Å$^{-1}$, while its phase swings by about 2 rad. Such a dip imitates a beat with only one distance, so the test applies to the isolated oxygen signal.

This holds for a common amplitude and phase that vary with $k$. As a numerical case, take $A\propto k\exp(-0.008k^2)$ and $\varphi=1.0-0.6k+0.015k^2$, with $k$ in Å$^{-1}$. The envelope and phase were extracted by a Hilbert transform under a Gaussian window centred at 7 Å$^{-1}$ with standard deviation 1.5 Å$^{-1}$. The node appears at 5.065 Å$^{-1}$ on a grid of step 0.005 Å$^{-1}$. After removal of $2k\bar R+\varphi$, the phase differs by 3.142 rad between 4.5 and 5.6 Å$^{-1}$.

### (c) Errors in splitting and edge energy

From $k_0=\pi/(2\Delta R)$, taking logarithms and differentiating gives

$$\frac{\delta k_0}{k_0}=-\frac{\delta(\Delta R)}{\Delta R}.$$

An error of 0.01 Å is about 3% of the splitting, so it moves the node by about 3%. The full formula gives 4.91 Å$^{-1}$ for a splitting of 0.32 Å and 5.24 Å$^{-1}$ for 0.30 Å.

If $E_0$ is set too high by $\delta E_0$, the same photon energy is assigned a smaller kinetic energy. The apparent wavenumber $k'$ obeys

$$k'^2=k^2-\frac{2m\,\delta E_0}{\hbar^2}.$$

For $\delta E_0=5$ eV the kinetic energy at the node falls from 97.8 to 92.8 eV. Since $k$ varies as the square root of this energy,

$$k_0'=5.067\sqrt{\frac{92.8}{97.8}}\ \text{Å}^{-1}\approx4.94\ \text{Å}^{-1}.$$

The inferred splitting is $\pi/(2k_0')=0.318$ Å instead of 0.31 Å. This error is comparable with the 0.01 Å considered above.

### (d) Unequal amplitudes

Let the short and long shells have amplitudes $A_1$ and $A_2=aA_1$, with $a>0$, and keep the phase shifts equal. Then

$$\chi=\operatorname{Im}\left\{A_1e^{i(2kR_1+\varphi)}\left[1+a\,e^{i\theta}\right]\right\},\qquad \theta=2k\Delta R.$$

The envelope relative to the short-shell amplitude is the modulus of the bracket. Its square is

$$F=(1+a\cos\theta)^2+a^2\sin^2\theta=1+a^2+2a\cos\theta.$$

If $a$ does not depend on $k$, the minimum lies at $\cos\theta=-1$, hence still at $k_0$. The minimum of $\sqrt F$ is $|1-a|$ and its maximum is $1+a$. The residual contrast is therefore

$$c=\frac{|1-a|}{1+a},$$

which vanishes for $a=1$ and tends to one when either shell dominates.

With $1/R^2$ spreading as the one difference,

$$a=\left(\frac{2.07}{2.38}\right)^2=0.756,\qquad c=\frac{0.244}{1.756}=0.139.$$

Inelastic losses multiply each shell by $e^{-2R/\lambda}$, with $\lambda$ the mean free path. For $\lambda=5$ Å the ratio gains the factor $e^{-2(0.31)/5}=0.883$, so $a=0.668$ and $c=0.199$. The node has become a minimum with about a fifth of the full envelope, at an unchanged position as long as $\lambda$ is taken independent of $k$, as it is throughout. A mean free path proportional to $k$, equal to 5 Å at the node, would raise the minimum by about 0.02 Å$^{-1}$.

The phase jump is also softened. The phase of the bracket changes with $k$ at the rate

$$\frac{d}{dk}\arg(1+ae^{i\theta})=\operatorname{Im}\frac{ia\theta'e^{i\theta}}{1+ae^{i\theta}},$$

where a prime on $\theta$ or $a$ denotes $d/dk$. At $\theta=\pi$ this equals $-a\theta'/(1-a)$. For $a<1$ it is negative, so the phase of the signal grows more slowly than that of the short shell alone; for $a$ close to 1 it even decreases with $k$. For $a>1$ it is positive, and the oscillation is locally faster. The direction of the phase change thus tells which shell is stronger. As $a\to1$ the rate diverges and the sharp jump of $\pi$ returns.

### (e) Effects that move the minimum

When $a$ or the phase difference depends on $k$ in a new way, two positions must be kept apart: the antiphase point, where $\theta=\pi$, and the minimum of the envelope. Below, the envelope is taken relative to the short-shell amplitude.

**Disorder.** Let a bond length be $R+u$, with $u$ Gaussian of zero mean and variance $\sigma^2$. The wave is weighted by $e^{-2r/\lambda}/r^2$, where $r=R+u$. For small $u$ this weight varies as $e^{-bu}$, with

$$b=\frac{2}{R}+\frac{2}{\lambda}.$$

The Gaussian average is

$$\left\langle e^{(2ik-b)u}\right\rangle=e^{(2ik-b)^2\sigma^2/2}=e^{-2k^2\sigma^2+b^2\sigma^2/2}\,e^{-2ikb\sigma^2}.$$

The first factor is mainly the usual damping $e^{-2k^2\sigma^2}$. The second shortens the apparent distance by $b\sigma^2$, because nearer atoms count more.

For the short bonds $b\sigma^2=1.366\times0.004=0.0055$ Å, and for the long bonds $1.240\times0.008=0.0099$ Å. The effective splitting is $0.31-0.0045=0.3055$ Å, which puts the antiphase point at 5.14 Å$^{-1}$. Averaging the complete weight by quadrature gives 5.141 Å$^{-1}$, with $a=0.542$ there.

The minimum lies lower, since $a$ falls with $k$. Differentiating $F$ gives

$$F'=2a'(a+\cos\theta)-2a\theta'\sin\theta.$$

At $\theta=\pi$ this is $-2a'(1-a)$, which is positive for $a'<0$ and $a<1$. The envelope is already rising at the antiphase point. To find the minimum, set $\theta=\pi+\varepsilon$ with small $\varepsilon$, so that $\cos\theta\approx-1$ and $\sin\theta\approx-\varepsilon$. Then $F'=0$ gives

$$\varepsilon\approx\frac{(1-a)a'}{a\theta'},\qquad \delta k=\frac{\varepsilon}{\theta'}\approx\frac{1-a}{\theta'^2}\,\frac{a'}{a}.$$

The damping ratio $e^{-2k^2(\sigma_2^2-\sigma_1^2)}$ has logarithmic derivative

$$\frac{a'}{a}=-4k(\sigma_2^2-\sigma_1^2)=-4(5.141)(0.004)\approx-0.082\ \text{Å}.$$

With $\theta'=2(0.3055)=0.611$ Å, the estimate is $\delta k\approx-0.10$ Å$^{-1}$. The computed minimum is at 5.043 Å$^{-1}$, lower than the antiphase point by 0.098 Å$^{-1}$.

**Skewness.** A third cumulant $C_3$ adds $(2ik)^3C_3/6=-\tfrac43ik^3C_3$ to the logarithm of the average of $e^{2iku}$. A positive $C_3$ of the long bonds thus lowers their phase, and a larger $k$ is needed to reach antiphase. At 5.14 Å$^{-1}$ the phase is lowered by about 0.036 rad. Division by $\theta'$ gives a shift of about 0.06 Å$^{-1}$. In the quadrature, where the Gaussian density carries its first skewness correction, the antiphase point moves to 5.199 Å$^{-1}$ and the minimum to 5.101 Å$^{-1}$.

**Curved waves.** At a Hf L$_3$ edge the electron leaves a $2p$ level mainly as a $d$ wave. Treat oxygen as a point scatterer. Each leg of the path then carries the outgoing spherical Hankel function of order two,

$$h_2(x)\propto\frac{e^{ix}}{x}\left(1+\frac{3i}{x}-\frac{3}{x^2}\right),\qquad x=kR.$$

For large $x$ the bracket has phase $3/x$, so two legs add $6/(kR)$. This addition is larger for the short shell. The phase difference becomes

$$\theta=2k\Delta R-\frac{6}{k}\left(\frac1{R_1}-\frac1{R_2}\right).$$

Setting $\theta=\pi$ and evaluating the small correction at $k_0$ gives the shift

$$\delta k\approx\frac{6}{k_0}\,\frac{1/R_1-1/R_2}{2\Delta R}=\frac{6}{5.067}\,\frac{0.0629}{0.62}\ \text{Å}^{-1}=0.120\ \text{Å}^{-1}.$$

The full Hankel function, acting alone, gives 0.117 Å$^{-1}$. Among the separate shifts of the antiphase point found here, this is the largest. It shows that even chemically identical scatterers do not have strictly identical phase shifts at different distances.

With all these effects together, the antiphase point is at 5.316 Å$^{-1}$ and the minimum at 5.222 Å$^{-1}$. The latter is 3% above the ideal node. The amplitude ratio at antiphase is 0.542, and $|1-a|/(1+a)$ evaluated with this value is 0.297; since $a$ now depends on $k$, this is a local measure and not a ratio of actual extrema.

**Weighting of the data.** A common factor cannot move a true zero, but it moves a minimum of finite depth. Suppose the envelope is multiplied by one more power of $k$. Near its minimum, at $k_m$,

$$F\approx(1-a)^2+a\theta'^2(k-k_m)^2.$$

Requiring the derivative of $\ln(k^2F)$ to vanish gives, for a small displacement,

$$k-k_m\approx-\frac{(1-a)^2}{k_m\,a\,\theta'^2}.$$

With $a=0.542$, $k_m=5.222$ Å$^{-1}$ and $\theta'$ approximated by its uncorrected value $2\Delta R=0.62$ Å, this is about $-0.19$ Å$^{-1}$. The computed minimum moves to 5.017 Å$^{-1}$, a displacement of $-0.205$ Å$^{-1}$. The choice of weighting therefore matters as much as the physical corrections.

### (f) Reading the result for hafnia

The two-distance model suits the tetragonal phase, which has four short and four long Hf-O bonds; the distances used are roughly those of this phase. The splitting is sensitive to the oxygen displacement along $c$: for a cell with $a=3.58$ Å and $c=5.20$ Å, fractional displacements of 0.04, 0.05 and 0.06 put the ideal node at 6.4, 5.2 and 4.3 Å$^{-1}$. It is a nonpolar competitor of the ferroelectric orthorhombic phase. In the latter, Hf has seven oxygen neighbours with a spread of distances, so the assumption of two equal subshells fails. A film containing several phases gives a weighted sum of their signals. The shift caused by such a mixture has not been estimated here. Within the two-distance model, a first minimum near 5.1 Å$^{-1}$ indicates only a splitting near 0.3 Å, whatever the structure that produces it. It is not by itself proof of the tetragonal phase.

Even for a purely tetragonal film with randomly oriented grains, equality of the amplitudes is broken. With the disorder, skewness and mean free path chosen here, which are rough values, the minimum moves from 5.07 to 5.22 Å$^{-1}$, or to 5.02 Å$^{-1}$ with one extra power of $k$. Inserting these two minima into $\pi/(2k)$ would give splittings of 0.301 and 0.313 Å. In these two cases the simple formula errs by at most about 0.01 Å. This is not a general accuracy, because the envelope used here was divided by the short-shell amplitude. In measured data the variation of that amplitude with $k$ also moves the minimum, just as a change of weighting does, and by more. With oxygen scattering amplitudes from a model atomic potential and no such division, the envelope of $\chi$ itself has no minimum in this range, while those of $k\chi$, $k^2\chi$ and $k^3\chi$ have minima near 5.76, 5.44 and 5.24 Å$^{-1}$. These would give splittings of about 0.27, 0.29 and 0.30 Å, an error of up to 0.04 Å. An error in the edge energy comes on top. A finer determination needs a fit of both shells with calculated amplitudes and phases.

Multiple scattering, the finite size of the oxygen scatterer and overlap with the Hf-Hf signal are also left out. So is texture: when the grains share a preferred direction, linearly polarised X-rays can weight the short and long bonds differently. The oxygen contribution must first be isolated, and the usable data must extend beyond the minimum. In the equal-amplitude model, data ending at $k_{\max}$ can contain a node only if $\Delta R>\pi/(2k_{\max})$. For $k_{\max}=12$ Å$^{-1}$ this requires a splitting above about 0.13 Å, which the present 0.31 Å satisfies. The numerical output lists the positions found as the effects are added in turn.

## Numbers as computed

```
Short and long Hf-O distance: 2.07, 2.38 angstrom
Splitting: 0.31 angstrom; mean distance: 2.225 angstrom
First node, formula: 5.067 1/angstrom
First node, phase maximisation: 5.067 1/angstrom
First node, Hilbert demodulation: 5.065 1/angstrom
Largest envelope error, Hilbert: 1.1e-05 (full envelope 2)
Second node: 15.20 1/angstrom
k if return path is forgotten: 10.13 1/angstrom
Envelope there, in units of A: 2.000
Phase jump across first node: 3.142 rad
Photoelectron energy at first node: 97.8 eV
Node for splitting +0.01 angstrom: 4.91 1/angstrom
Node for splitting -0.01 angstrom: 5.24 1/angstrom
Edge-energy error assumed: 5.0 eV
Apparent node with that error: 4.94 1/angstrom
Splitting inferred from it: 0.318 angstrom
Chosen mean free path: 5.0 angstrom
Chosen variances: 0.004, 0.008 angstrom^2
Chosen third cumulant, long shell: 2.0e-04 angstrom^3
Effects added in turn: k antiphase, k minimum (1/angstrom),
  amplitude ratio long/short, residual contrast
  1/R^2 only: 5.067, 5.067, 0.756, 0.139
  + mean free path: 5.067, 5.067, 0.668, 0.199
  + disorder: 5.141, 5.043, 0.542, 0.297
  + third cumulant: 5.199, 5.101, 0.547, 0.293
  + curved d wave: 5.316, 5.222, 0.542, 0.297
Minimum with one extra power of k: 5.017 1/angstrom
Curved-wave shift alone: 0.117 1/angstrom
Its leading estimate: 0.120 1/angstrom
```
